# Could two exposures fail at the same contact by chance?: verification in Python

```python
"""
Result under test: two exposures print the same N contacts. Each contact
fails with probability p, independently in the two exposures. The expected
number of contacts that fail in both is N p^2, so that a repeated location
is strong (not conclusive) evidence for a persistent cause.

Symbols: N contacts, p failure probability, a and b observed failure counts,
slope = -d(ln p)/d(contact size), sigma = mask-caused size spread,
m = number of sites inside the matching radius, prior = probability,
before the data, that one site always fails.
"""
import itertools
import math
import numpy as np
from scipy.integrate import quad

rng = np.random.default_rng(12345)


def chance_of_repeat(n_sites, p_fail):
    """Probability of at least one coincidence for independent sites."""
    return -math.expm1(n_sites * math.log1p(-p_fail**2))


def fault_probability(prior, p_chance):
    """Probability of a persistent fault after a repeat has been seen,
    if chance is the only alternative to a site that always fails."""
    return prior / (prior + (1 - prior) * p_chance)


def sites_in_radius(radius, pitch):
    """Square-lattice offsets no longer than the matching radius."""
    k = int(radius // pitch) + 1
    return sum((i * i + j * j) * pitch**2 <= radius**2
               for i in range(-k, k + 1) for j in range(-k, k + 1))


# ---- Full enumeration of failure patterns on a four-site array ----
patterns = np.array(list(itertools.product([0, 1], repeat=4)))


def independent_weights(p_sites):
    return np.prod(np.where(patterns == 1, p_sites, 1 - p_sites), axis=1)


def enumerate_pairs(weights_a, weights_b):
    mean, at_least_one = 0.0, 0.0
    for wa, pat_a in zip(weights_a, patterns):
        for wb, pat_b in zip(weights_b, patterns):
            common = int(np.sum(pat_a & pat_b))
            mean += wa * wb * common
            at_least_one += wa * wb * (common > 0)
    return mean, at_least_one


w = independent_weights(np.full(4, 0.3))
mean, any_repeat = enumerate_pairs(w, w)
assert abs(mean - 4 * 0.3**2) < 1e-12
assert abs(any_repeat - chance_of_repeat(4, 0.3)) < 1e-12

# Unequal sites: the excess over equal sites is the relative variance of p.
p_sites = np.array([0.05, 0.1, 0.2, 0.6])
w = independent_weights(p_sites)
mean, _ = enumerate_pairs(w, w)
rel_var = np.var(p_sites) / np.mean(p_sites)**2
assert abs(mean - 4 * np.mean(p_sites)**2 * (1 + rel_var)) < 1e-12

# Clustered failures: all four sites fail together with probability 0.3.
w = np.zeros(16)
w[0], w[-1] = 0.7, 0.3
mean, any_repeat = enumerate_pairs(w, w)
assert abs(mean - 4 * 0.3**2) < 1e-12
assert any_repeat < mean
# Arbitrary correlations inside each exposure.
for _ in range(20):
    wa, wb = rng.dirichlet(np.ones(16)), rng.dirichlet(np.ones(16))
    mean, any_repeat = enumerate_pairs(wa, wb)
    assert abs(mean - np.dot(wa @ patterns, wb @ patterns)) < 1e-12
    assert any_repeat <= mean

# ---- Fixed failure counts: all placements of 2 and 3 failures on 7 sites ----
overlaps = [len(set(s) & set(t))
            for s in itertools.combinations(range(7), 2)
            for t in itertools.combinations(range(7), 3)]
assert abs(np.mean(overlaps) - 2 * 3 / 7) < 1e-12

# ---- Several exposures: mean number of failing pairs at one site ----
pair_mean = sum(math.comb(k, 2) * math.comb(10, k) * 0.2**k * 0.8**(10 - k)
                for k in range(11))
assert abs(pair_mean - 10 * 9 / 2 * 0.2**2) < 1e-12

# ---- Example inputs (rough typical values for EUV contact holes) ----
N = 10**9
p = 1e-7
pitch_nm = 40.0
radius_nm = 100.0
sigma_nm = 0.5
decades_per_nm = 1.0
exposures = 10
drift = 3.0
prior = 0.01

slope = decades_per_nm * math.log(10)
mask_factor = math.exp((slope * sigma_nm)**2)
m = sites_in_radius(radius_nm, pitch_nm)


# ---- Mask factor from moments of p over the Gaussian size spread ----
def moment(power):
    def integrand(z):
        return (math.exp(-power * slope * sigma_nm * z - z * z / 2)
                / math.sqrt(2 * math.pi))
    return quad(integrand, -14, 14, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


assert abs(moment(2) / moment(1)**2 / mask_factor - 1) < 1e-8

# ---- Lattice simulation with mask variation and a matching radius ----
side, p_sim, trials = 200, 1e-3, 3000
n_sim = side * side
same_site = near_site = 0
for _ in range(trials):
    size_error = sigma_nm * rng.standard_normal(n_sim)
    p_map = p_sim * np.exp(-slope * size_error) / math.sqrt(mask_factor)
    fail_a = np.flatnonzero(rng.random(n_sim) < p_map)
    fail_b = np.flatnonzero(rng.random(n_sim) < p_map)
    dx = np.abs(fail_a[:, None] // side - fail_b[None, :] // side)
    dy = np.abs(fail_a[:, None] % side - fail_b[None, :] % side)
    dx, dy = np.minimum(dx, side - dx), np.minimum(dy, side - dy)
    dist2 = dx**2 + dy**2
    same = int(np.sum(dist2 == 0))
    same_site += same
    near_site += int(np.sum(dist2 * pitch_nm**2 <= radius_nm**2)) - same
same_expected = trials * n_sim * p_sim**2 * mask_factor
near_expected = trials * n_sim * p_sim**2 * (m - 1)
# Tolerance: five standard deviations of a Poisson count.
assert abs(same_site - same_expected) < 5 * math.sqrt(same_expected)
assert abs(near_site - near_expected) < 5 * math.sqrt(near_expected)

# ---- Inference: simulated worlds with and without one persistent fault ----
worlds, n_small, p_small, prior_small = 200000, 50, 0.05, 0.2
faulty = rng.random(worlds) < prior_small
repeat = np.zeros(worlds, dtype=bool)
for start in range(0, worlds, 20000):
    part = slice(start, start + 20000)
    a_fail = rng.random((20000, n_small)) < p_small
    b_fail = rng.random((20000, n_small)) < p_small
    a_fail[:, 0] |= faulty[part]
    b_fail[:, 0] |= faulty[part]
    repeat[part] = np.any(a_fail & b_fail, axis=1)
simulated = np.mean(faulty[repeat])
predicted = fault_probability(prior_small, chance_of_repeat(n_small, p_small))
spread = math.sqrt(predicted * (1 - predicted) / np.sum(repeat))
assert abs(simulated - predicted) < 5 * spread

# ---- Worked example ----
failures = N * p
coincidences = N * p**2
p_any = chance_of_repeat(N, p)
with_mask = coincidences * mask_factor
with_radius = coincidences * m
with_both = coincidences * (mask_factor + m - 1)
pairs = exposures * (exposures - 1) // 2
drift_count = drift * failures
assert abs(coincidences / 1e-5 - 1) < 1e-12
assert p_any <= coincidences

print("INPUTS")
print(f"contacts N: {N:.0e}")
print(f"failure probability p: {p:.0e}")
print(f"contact pitch: {pitch_nm:.0f} nm")
print(f"matching radius: {radius_nm:.0f} nm")
print(f"mask-caused size spread: {sigma_nm:.1f} nm")
print(f"decades of p per nm of size: {decades_per_nm:.1f} per nm")
print(f"prior probability of a persistent fault: {prior:.2f}")
print("MAIN RESULT")
print(f"printed area: {N * pitch_nm**2 * 1e-12:.2f} mm^2")
print(f"expected failures per exposure: {failures:.1f}")
print(f"joint failure probability of one site: {p**2:.1e}")
print(f"expected coincidences: {coincidences:.3e}")
print(f"probability of any coincidence: {p_any:.6e}")
print(f"pairs of exposures per chance repeat: {1 / p_any:.3e}")
print(f"N for one expected coincidence: {1 / p**2:.1e}")
print(f"p for one expected coincidence: {1 / math.sqrt(N):.2e}")
print(f"failures per exposure at that p: {math.sqrt(N):.0f}")
print("NEGLECTED EFFECTS (expected chance matches)")
print(f"slope of ln p with size: {slope:.3f} per nm")
print(f"mask factor: {mask_factor:.2f}")
print(f"with mask spread: {with_mask:.2e}")
print(f"sites inside matching radius: {m}")
print(f"with matching radius: {with_radius:.2e}")
print(f"with mask spread and radius: {with_both:.2e}")
print(f"pairs among {exposures} exposures: {pairs}")
print(f"coincident pairs, {exposures} exposures: {pairs * coincidences:.2e}")
print(f"failures per exposure after dose drift: {drift_count:.0f}")
print(f"coincidences after dose drift: {drift_count**2 / N:.2e}")
print("INFERENCE AFTER ONE REPEAT")
print(f"prior for even odds: {p_any / (1 + p_any):.2e}")
print(f"fault probability, ideal matching: "
      f"{fault_probability(prior, p_any):.5f}")
print(f"fault probability, mask and radius: "
      f"{fault_probability(prior, with_both):.3f}")
print("SIMULATION CHECKS")
print(f"same-site matches: {same_site}, expected {same_expected:.0f}")
print(f"near-site matches: {near_site}, expected {near_expected:.0f}")
print(f"fault share: {simulated:.4f}, formula {predicted:.4f}")
print("success")
```

It prints:

```
INPUTS
contacts N: 1e+09
failure probability p: 1e-07
contact pitch: 40 nm
matching radius: 100 nm
mask-caused size spread: 0.5 nm
decades of p per nm of size: 1.0 per nm
prior probability of a persistent fault: 0.01
MAIN RESULT
printed area: 1.60 mm^2
expected failures per exposure: 100.0
joint failure probability of one site: 1.0e-14
expected coincidences: 1.000e-05
probability of any coincidence: 9.999950e-06
pairs of exposures per chance repeat: 1.000e+05
N for one expected coincidence: 1.0e+14
p for one expected coincidence: 3.16e-05
failures per exposure at that p: 31623
NEGLECTED EFFECTS (expected chance matches)
slope of ln p with size: 2.303 per nm
mask factor: 3.76
with mask spread: 3.76e-05
sites inside matching radius: 21
with matching radius: 2.10e-04
with mask spread and radius: 2.38e-04
pairs among 10 exposures: 45
coincident pairs, 10 exposures: 4.50e-04
failures per exposure after dose drift: 300
coincidences after dose drift: 9.00e-05
INFERENCE AFTER ONE REPEAT
prior for even odds: 1.00e-05
fault probability, ideal matching: 0.99901
fault probability, mask and radius: 0.977
SIMULATION CHECKS
same-site matches: 494, expected 452
near-site matches: 2366, expected 2400
fault share: 0.6828, formula 0.6800
success
```
